# Equivariance and selection rules of the tensor-field convolution

For an isolated cluster of atoms in no external field, a neural interatomic potential must give the same energy to the cluster and to its rotated, shifted or reflected copy. One way to secure this is to give every atom features that transform in a known manner, and to build each layer so that it respects that manner. This problem treats one such layer.

Atom $j$ sits at $\mathbf r_j$ and carries a feature $V_j$ with $2l_1+1$ complex components $V_{j,m_1}$, $m_1=-l_1,\dots,l_1$. The layer produces

$$V'_{i,m_3}=\sum_{j\ne i}F(r_{ij})\sum_{m_2,m_1}C^{l_3m_3}_{l_2m_2,\,l_1m_1}\,Y_{l_2m_2}(\hat{\mathbf r}_{ij})\,V_{j,m_1},\qquad \mathbf r_{ij}=\mathbf r_j-\mathbf r_i .\tag{1}$$

Here $F$ is a trainable function of the distance alone, $Y_{lm}$ are complex spherical harmonics with the Condon–Shortley phase, and $C$ are Clebsch–Gordan coefficients, defined in part (b). The term $j=i$ is left out because it has no direction.

## (a) How do the harmonics transform?

Show that a rotation $R$ mixes the $Y_{lm}$ of one $l$ through a unitary matrix, find this matrix in terms of angular momentum, and extend it to reflections.

**Solution.** The functions $r^lY_{lm}(\hat{\mathbf r})$ form a basis of the homogeneous polynomials of degree $l$ that obey Laplace's equation. If $f(\mathbf r)$ is such a polynomial, so is $f(R\mathbf r)$, since a rotation preserves both the degree and the Laplacian. With $Y_l$ the column of the $Y_{lm}$, there is therefore a matrix $T^l(R)$ such that

$$Y_l(R\hat{\mathbf r})=T^l(R)\,Y_l(\hat{\mathbf r}).\tag{2}$$

Orthonormality reads $\int Y_lY_l^\dagger\,d\Omega=1$. The integral is unchanged if $\hat{\mathbf r}$ is replaced by $R\hat{\mathbf r}$, so $T^lT^{l\dagger}=1$. Applying (2) twice gives $Y_l(R_1R_2\hat{\mathbf r})=T^l(R_1)T^l(R_2)Y_l(\hat{\mathbf r})$, and since the harmonics are linearly independent, $T^l(R_1R_2)=T^l(R_1)T^l(R_2)$.

Now let $R$ turn by $\theta$ about the unit vector $\mathbf n$, and put $\mathbf r'=R\mathbf r$. Then $d\mathbf r'/d\theta=\mathbf n\times\mathbf r'$, and with $\mathbf L=-i\,\mathbf r\times\nabla$,

$$\frac{d}{d\theta}f(\mathbf r')=(\mathbf n\times\mathbf r')\cdot\nabla' f=\mathbf n\cdot(\mathbf r'\times\nabla')f=i\,(\mathbf n\cdot\mathbf L f)(\mathbf r').$$

The angular-momentum matrices $J_a$ are defined by $L_aY_{lm}=\sum_{m'}Y_{lm'}(J_a)_{m'm}$. On the column $Y_l$ the operator $L_a$ thus acts as the transpose $J_a^T$, which equals $J_a^*$ because $J_a$ is Hermitian. Integrating from $\theta=0$,

$$T^l(R)=\exp(i\theta\,\mathbf n\cdot\mathbf J^*).\tag{3}$$

This is the complex conjugate of the Wigner matrix $\exp(-i\theta\,\mathbf n\cdot\mathbf J)$.

Every $g$ in O(3) is $g=(\det g)R$ with $R$ a rotation. A feature of degree $l$ and intrinsic parity $p=\pm1$ is defined to transform with

$$T^{l,p}(g)=\begin{cases}T^l(R), & \det g=1,\\ p\,T^l(R), & \det g=-1.\end{cases}\tag{4}$$

A polar vector has $l=1$, $p=-1$, and an axial vector has $l=1$, $p=+1$. Because $r^lY_{lm}$ is homogeneous of degree $l$, $Y_l(-\hat{\mathbf r})=(-1)^lY_l(\hat{\mathbf r})$. The harmonics themselves thus have parity $(-1)^l$.

## (b) Which degrees can be coupled?

Take a quantity of degree $l_2$ and one of degree $l_1$. For which $l_3$ is there a nonzero matrix $X$ with $X(T^{l_2}\otimes T^{l_1})=T^{l_3}X$ for all rotations, and how many are there?

**Solution.** Let $\mathbf J=\mathbf J^{l_2}\otimes1+1\otimes\mathbf J^{l_1}$ act on the product states $|m_2\rangle|m_1\rangle$. We first count the highest-weight states, those with $J_z=M\ge0$ and $J_+|\psi\rangle=0$.

The number of product states with $m_1+m_2=M\geq 0$ is

$$N(M)=\min\{\,l_1+l_2-M+1,\;2\min(l_1,l_2)+1\,\}$$

for $M\le l_1+l_2$, and zero above. The operator $J_+$ maps the space of $M$ onto the whole space of $M+1$. Indeed, on the latter $J_+J_-=J_-J_++2J_z$, where $J_-J_+$ has no negative eigenvalue and $2J_z=2(M+1)>0$. So $J_+J_-$ is invertible there and $J_+$ reaches every state. The number of highest-weight states at $M=l_3$ is then

$$N(l_3)-N(l_3+1)=\begin{cases}1,&|l_1-l_2|\le l_3\le l_1+l_2,\\0,&\text{otherwise.}\end{cases}\tag{5}$$

Inside the triangle, take this state normalized. Since $J_+$ is a real matrix, its components can be chosen real, and the sign is fixed by making the component with $m_2=l_2$ positive. From $J^2=J_-J_++J_z^2+J_z$ the state has $J^2=l_3(l_3+1)$. Repeated use of

$$|l_3,m-1\rangle=\frac{J_-|l_3,m\rangle}{\sqrt{l_3(l_3+1)-m(m-1)}}$$

gives $2l_3+1$ orthonormal states on which $\mathbf J$ acts as $\mathbf J^{l_3}$. Their real components are the Clebsch–Gordan coefficients, $|l_3m_3\rangle=\sum C^{l_3m_3}_{l_2m_2,l_1m_1}|m_2\rangle|m_1\rangle$.

Collect them in a matrix $C$ with row index $m_3$. The action of $\mathbf J$ reads $J_aC^T=C^TJ_a^{l_3}$, and its adjoint is $CJ_a=J_a^{l_3}C$. Since $C$ is real, complex conjugation gives $CJ_a^*=J_a^{l_3*}C$. The same relation holds for powers of $\mathbf n\cdot\mathbf J^*$, hence for the exponential (3). The two parts of $\mathbf J$ commute, so the exponential of their sum factorizes, and

$$C\,(T^{l_2}\otimes T^{l_1})=T^{l_3}\,C.\tag{6}$$

Conversely, let $X$ satisfy the same relation. Differentiating at $\theta=0$ gives $XJ_a^*=J_a^{l_3*}X$. Conjugating and taking the adjoint gives $J_aX^T=X^TJ_a^{l_3}$. The column $m_3=l_3$ of $X^T$ is thus annihilated by $J_+$ and has $J_z=l_3$. By (5) it vanishes outside the triangle, and inside it is a multiple of the state found above. Lowering fixes the other columns. So $X=\lambda C$ inside the triangle and $X=0$ outside.

The case $l_2=0$ covers a linear on-site term, which could be added to (1) for $j=i$. It must be a multiple of the identity between equal degrees, and under inversion also between equal parities.

## (c) How does the output transform?

Apply $\mathbf r_j\to g\mathbf r_j+\mathbf a$ and $V_j\to T^{l_1,p_1}(g)V_j$ to all atoms. Find the transformation of $V'_i$ and its parity $p_3$.

**Solution.** The shift $\mathbf a$ cancels in $\mathbf r_{ij}$, which becomes $g\mathbf r_{ij}$. The length $r_{ij}$ is unchanged, and so is $F(r_{ij})$. Write (1) as $V'_i=\sum_{j\neq i} F\,C\,(Y_{l_2}\otimes V_j)$. For a rotation, $g=R$, equations (2) and (6) give

$$\sum_{j\ne i}F\,C\,(T^{l_2}Y_{l_2}\otimes T^{l_1}V_j)=T^{l_3}\sum_{j\ne i}F\,C\,(Y_{l_2}\otimes V_j)=T^{l_3}(R)\,V'_i .$$

For $g=-R$ the harmonic supplies an extra factor $(-1)^{l_2}$ and the feature an extra factor $p_1$. Both are numbers and leave the sum. Comparison with (4) gives

$$V'_i\to T^{l_3,p_3}(g)\,V'_i,\qquad p_3=p_1(-1)^{l_2}.\tag{7}$$

The opposite label would require $V'_i=-V'_i$, so it is excluded for a nonzero output. Relabelling the atoms merely reorders the terms of the sum and permutes the outputs.

The proof uses the fact that $F$ sees the distance alone. A factor that depends on a direction fixed in the laboratory, such as $1+\epsilon\,\hat x_{ij}$ with $\hat x_{ij}$ the $x$ component of $\hat{\mathbf r}_{ij}$, is not preserved by every $g$ and cannot be taken through the argument. There is also a condition at short distance. For $l_2>0$ the kernel has a direction-dependent limit as $r\to0$ unless $F(r)\to0$. This secures continuity only. With $F=r$ the function $rY_{20}$ still has a kink at the origin, whereas $r^{l_2}Y_{l_2m_2}$ is a polynomial and has none.

If the energy $E$ is a function of outputs with $l_3=0$, $p_3=+1$, it is invariant: $E(\{g\mathbf r_j+\mathbf a\})=E(\{\mathbf r_j\})$, provided the input features are transformed too. Scalar features, with $l_1=0$ and $p_1=+1$, stay as they are under this rule. A constant vector held fixed while the cluster turns would in general spoil the invariance. When the input features are constant scalars, or are computed from the positions by a rule that is itself equivariant, differentiation with respect to $\mathbf r_j$ gives $g^T\nabla_jE(\text{moved})=\nabla_jE(\text{original})$. The forces then turn with the cluster, as they should.

## (d) Are there other linear layers?

Consider any layer $V'_i=\sum_{j\ne i}K(\mathbf r_{ij})V_j$ that is equivariant with given $(l_1,p_1)$ and $(l_3,p_3)$. How many independent kernels exist at each distance?

**Solution.** Taking a single neighbour with an arbitrary feature, equivariance requires

$$K(g\mathbf r)=T^{l_3,p_3}(g)\,K(\mathbf r)\,T^{l_1,p_1}(g)^{-1}.\tag{8}$$

Begin with rotations. Every $\mathbf r$ of length $r$ is a rotated copy of $r\hat{\mathbf z}$, so $K$ on a sphere follows from $K(r\hat{\mathbf z})$. A turn by $\alpha$ about $z$ leaves $r\hat{\mathbf z}$ in place. Since $Y_{lm}\propto e^{im\phi}$, its matrix $T^l$ is diagonal with entries $e^{im\alpha}$, and (8) becomes

$$K_{m_3m_1}(r\hat{\mathbf z})=e^{i(m_3-m_1)\alpha}K_{m_3m_1}(r\hat{\mathbf z})\quad\text{for all }\alpha .$$

Hence $K_{m_3m_1}(r\hat{\mathbf z})=0$ unless $m_3=m_1$. At most $2\min(l_1,l_3)+1$ constants remain.

The convolution supplies the kernels

$$K^{l_2}_{m_3m_1}(\hat{\mathbf r})=\sum_{m_2}C^{l_3m_3}_{l_2m_2,l_1m_1}Y_{l_2m_2}(\hat{\mathbf r}),\qquad |l_1-l_3|\le l_2\le l_1+l_3 .$$

The range of $l_2$ is the triangle rule solved for $l_2$, and it contains $2\min(l_1,l_3)+1$ values. The kernels are independent. If $\sum_{l_2}c_{l_2}K^{l_2}$ vanishes at $\hat{\mathbf z}$, it vanishes in all directions by (8). Multiplying by $Y^*_{l_2m_2}$ and integrating over the sphere leaves $c_{l_2}C^{l_3m_3}_{l_2m_2,l_1m_1}=0$ for all $m$, so $c_{l_2}=0$. The convolution kernels therefore form a complete set for rotations. Their coefficients may differ from one distance to the next, and these are the radial functions $F_{l_2}(r)$.

For inversion, (8) gives $K(-\mathbf r)=p_1p_3K(\mathbf r)$, whereas $K^{l_2}(-\hat{\mathbf r})=(-1)^{l_2}K^{l_2}(\hat{\mathbf r})$. Only $l_2$ with $(-1)^{l_2}=p_1p_3$ survive. The allowed $l_2$ run in unit steps between two ends that both have the parity of $l_1+l_3$. The number of kernels is therefore

$$n=\begin{cases}\min(l_1,l_3)+1,&p_1p_3=(-1)^{l_1+l_3},\\ \min(l_1,l_3),&p_1p_3=-(-1)^{l_1+l_3}.\end{cases}\tag{9}$$

Between two polar vectors there are 2 kernels, and from a polar to an axial vector there is 1.

## (e) Must $l_1+l_2+l_3$ be even?

The coefficient $C^{l_30}_{l_20,l_10}$ vanishes when $l_1+l_2+l_3$ is odd. Prove this, and decide whether such paths should be dropped.

**Solution.** Couple two harmonics of the same direction, $G(\hat{\mathbf r})=C\,(Y_{l_2}(\hat{\mathbf r})\otimes Y_{l_1}(\hat{\mathbf r}))$. By (6), $G(R\hat{\mathbf r})=T^{l_3}(R)G(\hat{\mathbf r})$. At $\hat{\mathbf z}$ a turn about $z$ allows just the component $m_3=0$, so $G(\hat{\mathbf z})=\lambda Y_{l_3}(\hat{\mathbf z})$, and rotation carries this to $G=\lambda Y_{l_3}$ everywhere. Under inversion the left side gains $(-1)^{l_1+l_2}$ and the right side $(-1)^{l_3}$. If the sum of degrees is odd, $\lambda=0$. Since $Y_{l0}(\hat{\mathbf z})=\sqrt{(2l+1)/4\pi}\neq0$, the coefficient $C^{l_30}_{l_20,l_10}$ must then vanish.

This concerns features proportional to $Y_{l_1}(\hat{\mathbf r}_{ij})$, which carry no direction besides that of the bond. A general feature does carry another direction, and the path is then available. Its parity is still given by (7). Dropping it would remove kernels that (9) counts.

## (f) What are the paths for a vector input?

Let each neighbour carry a real polar vector $\mathbf v$, and write $\mathbf u=\hat{\mathbf r}_{ij}$. Express the paths to $l_3=0$ and $l_3=1$ in Cartesian form.

**Solution.** Use the components $v_{\pm1}=\mp(v_x\pm iv_y)/\sqrt2$, $v_0=v_z$. Since $Y_{1m}(\mathbf u)=\sqrt{3/4\pi}\,u_m$, they transform with $T^1$.

*Path $l_2=0$, $l_3=1$.* Here $C=1$ and $Y_{00}=1/\sqrt{4\pi}$, so the result is $\mathbf v/\sqrt{4\pi}$.

*Path $l_2=1$, $l_3=0$.* In the state $\sum_mc_m|m\rangle|{-m}\rangle$ the condition $J_+|\psi\rangle=0$ gives $c_{m+1}=-c_m$. With $c_1>0$, $(c_1,c_0,c_{-1})=(1,-1,1)/\sqrt3$. For two vectors,

$$\frac{a_1b_{-1}-a_0b_0+a_{-1}b_1}{\sqrt3}=-\frac{\mathbf a\cdot\mathbf b}{\sqrt3},$$

because $a_1b_{-1}+a_{-1}b_1=-(a_xb_x+a_yb_y)$. Setting $\mathbf a=\sqrt{3/4\pi}\,\mathbf u$ gives $-\mathbf u\cdot\mathbf v/\sqrt{4\pi}$.

*Path $l_2=1$, $l_3=1$.* The highest state is $(|1\rangle|0\rangle-|0\rangle|1\rangle)/\sqrt2$. Its component is

$$\frac{a_1b_0-a_0b_1}{\sqrt2}=\frac{a_z(b_x+ib_y)-(a_x+ia_y)b_z}{2}=\frac{i}{\sqrt2}(\mathbf a\times\mathbf b)_{+1}.$$

The last step uses $(\mathbf a\times\mathbf b)_x+i(\mathbf a\times\mathbf b)_y=i[a_z(b_x+ib_y)-(a_x+ia_y)b_z]$. The cross product also obeys the coupling relation of part (b), so uniqueness extends the factor to all components. The path gives $i\sqrt{3/8\pi}\;\mathbf u\times\mathbf v$. The constant $i$ commutes with every $T$ and may be removed.

*Path $l_2=2$, $l_3=1$.* The kernel $3\mathbf u(\mathbf u\cdot\mathbf v)-\mathbf v$ is equivariant and even in $\mathbf u$, so by (d) it combines $l_2=0$ and $l_2=2$. Its average over directions vanishes, since $u_au_b$ averages to $\delta_{ab}/3$, which leaves $l_2=2$. For the factor, put $\mathbf u=\hat{\mathbf z}$ and let $\mathbf v$ have only the component $m=1$. In the highest state $a|2\rangle|{-1}\rangle+b|1\rangle|0\rangle+c|0\rangle|1\rangle$ the condition $J_+|\psi\rangle=0$ reads $\sqrt2a+2b=0$ and $\sqrt2b+\sqrt6c=0$. Normalization gives $c=1/\sqrt{10}$. With $Y_{20}(\hat{\mathbf z})=\sqrt{5/4\pi}$ the path yields $v_1/\sqrt{8\pi}$, while the Cartesian expression yields $-v_1$. The path is therefore $-[3\mathbf u(\mathbf u\cdot\mathbf v)-\mathbf v]/\sqrt{8\pi}$, which has the angular form of a dipole field.

By (7), the outputs are in turn a polar vector, a scalar, an axial vector and a polar vector.

## (g) What does a reflection do to a small cluster?

A centre at the origin has three neighbours, with $F(r)=e^{-r/(2\,\text{Å})}$ and dimensionless vectors $\mathbf v$:

| | position (Å) | $\mathbf v$ | $F$ |
|---|---|---|---|
| 1 | $(2,0,0)$ | $(0,1,1)$ | 0.3679 |
| 2 | $(0,2,1)$ | $(1,0,1)$ | 0.3269 |
| 3 | $(1,-1,2)$ | $(0,-1,1)$ | 0.2938 |

Evaluate the scalar, the axial vector $\mathbf A$ (without the phase $i$) and the $l_2=2$ polar vector $\mathbf P$. Reflect the cluster in $x$, and examine $|\mathbf P+\mathbf A|$.

**Solution.** The products $\mathbf u\cdot\mathbf v$ are 0, 0.4472 and 1.2247, so the scalar is

$$-\frac{0.32692\times0.44721+0.29383\times1.22474}{\sqrt{4\pi}}=-0.1428 .$$

The cross products $\mathbf u\times\mathbf v$ are $(0,-1,1)$, $(0.8944,0.4472,-0.8944)$ and $(0.4082,-0.4082,-0.4082)$. The $x$ component of $\mathbf A$ is

$$A_x=\sqrt{\tfrac{3}{8\pi}}\,(0.3269\times0.8944+0.2938\times0.4082)=0.1425,$$

and the same sum for the others gives $\mathbf A=(0.1425,-0.1180,-0.0154)$. The vectors $3\mathbf u(\mathbf u\cdot\mathbf v)-\mathbf v$ are $(0,-1,-1)$, $(-1,1.2,-0.4)$ and $(1.5,-0.5,2)$, so

$$P_x=-\frac{-0.3269+0.2938\times1.5}{\sqrt{8\pi}}=-0.0227,$$

and in full $\mathbf P=(-0.0227,0.0244,-0.0178)$.

The reflection $M=\mathrm{diag}(-1,1,1)$ acts on positions and on the polar vectors $\mathbf v$. The scalar stays at $-0.1428$, and $\mathbf P$ becomes $M\mathbf P=(0.0227,0.0244,-0.0178)$. For $\mathbf A$, write $M=-R$ with $R=\mathrm{diag}(1,-1,-1)$. An axial vector has $p=+1$ and follows $R$, so $\mathbf A$ becomes $(0.1425,0.1180,0.0154)$.

Suppose a network ignored the parity label and added the two vectors. Rotations would reveal nothing, since both have degree 1. But $\mathbf P\cdot\mathbf A$ becomes $(M\mathbf P)\cdot(-M\mathbf A)=-\mathbf P\cdot\mathbf A$, and so

$$|\mathbf P+\mathbf A|^2=P^2+A^2+2\,\mathbf P\cdot\mathbf A\;\longrightarrow\;P^2+A^2-2\,\mathbf P\cdot\mathbf A .$$

The length changes from 0.156 to 0.218. The cross term appears because both vectors are taken real. With the phase $i$ kept, $|\mathbf P+i\mathbf A|^2=P^2+A^2$, and this particular length would not show the fault. An energy that depended on this length would in general differ between a cluster and its mirror image, although the triangle rule is obeyed throughout. The parity rule keeps the two vectors in separate channels. They may still be combined lawfully, for example through $(\mathbf P\cdot\mathbf A)^2$, which is invariant under O(3).
